\section*{The static three-point loop of the electron gas in three dimensions}

\subsection*{Definition}

Consider independent electrons with two spin states, kinetic energy $k^2/2$ and chemical potential $\mu=k_F^2/2$, in Hartree atomic units. Let $f(\varepsilon)$ be the Fermi function; the limit of zero temperature is taken at fixed $\mu$.

Three non-collinear wave vectors with $\mathbf q_1+\mathbf q_2+\mathbf q_3=0$ form a triangle $\mathcal T$ with sides $q_i$, opposite interior angles $\theta_i$, area $S$ and circumradius $R=q_1q_2q_3/(4S)$, so that $q_i=2R\sin\theta_i$. Its vertices $\mathbf p_i$ are measured from the circumcentre: $|\mathbf p_i|=R$, and $\mathbf q_1=\mathbf p_2-\mathbf p_3$ and cyclically. With $\varepsilon_i=|\mathbf k+\mathbf p_i|^2/2$, the loop is the integral of a second divided difference,
\begin{equation}
\Lambda=2\int\!\frac{d^3k}{(2\pi)^3}\,f[\varepsilon_1,\varepsilon_2,\varepsilon_3],
\qquad
f[\varepsilon_1,\varepsilon_2,\varepsilon_3]=\sum_i\frac{f(\varepsilon_i)}{\prod_{j\ne i}(\varepsilon_i-\varepsilon_j)} .
\label{eq:def}
\end{equation}

\subsection*{Result}

A static potential energy $V(\mathbf r)=(2\pi)^{-3}\int d^3q\,V(\mathbf q)e^{i\mathbf q\cdot\mathbf r}$ adds to the grand potential $\Omega_0$ of the electrons the third-order term
\begin{equation}
\Omega_0^{(3)}=\frac13\int\!\frac{d^3q_1\,d^3q_2}{(2\pi)^6}\,\Lambda\,V(\mathbf q_1)V(\mathbf q_2)V(\mathbf q_3).
\label{eq:cubic}
\end{equation}
Define
\begin{equation}
L(q)=\ln\left|\frac{2k_F+q}{2k_F-q}\right|,\quad
\Delta=\frac{\sqrt{|k_F^2-R^2|}}{R},\quad
Q=\frac{q_1q_2q_3}{8k_F^3},\quad
B=1-\frac{q_1^2+q_2^2+q_3^2}{8k_F^2}.
\end{equation}
At zero temperature, for $q_i\ne2k_F$ and $R\ne k_F$,
\begin{equation}
\Lambda=\frac{2R^2}{\pi^2q_1q_2q_3}\left[\sum_{i=1}^3\cos\theta_i\,L(q_i)-\Delta\,\Phi\right],
\label{eq:main}
\end{equation}
\begin{equation}
\Phi=\begin{cases}
2\arg(B+i\Delta Q), & k_F>R,\\[4pt]
\ln\left|\dfrac{B-\Delta Q}{B+\Delta Q}\right|, & k_F<R.
\end{cases}
\label{eq:Phi}
\end{equation}
The argument is the branch of $\arctan(\Delta Q/B)$ that lies between $0$ and $\pi$. The loop has three further properties.
\begin{enumerate}
\item It is positive, and tends to $1/(2\pi^2k_F)$ when all three sides tend to zero.
\item At $q_i=2k_F$ with $\theta_i\ne\pi/2$ it is continuous, with a singular term proportional to $(q_i-2k_F)\ln|q_i-2k_F|$.
\item At $R=k_F$ it is analytic for an obtuse triangle. For an acute triangle it is an analytic function plus the term $-4R\sqrt{k_F^2-R^2}/(\pi q_1q_2q_3)$, present on the side $k_F>R$.
\end{enumerate}

\subsection*{Proof}

\paragraph{Perturbation expansion.}
At positive temperature the one-particle density matrix of the Hamiltonian $H=-\nabla^2/2+V$ is
\begin{equation}
f(H)=\oint\frac{d\zeta}{2\pi i}\,\frac{f(\zeta)}{\zeta-H},
\end{equation}
where the contour encloses the spectrum and no pole of $f$. Between plane waves, the term of the resolvent of second order in $V$ contains $\prod_i(\zeta-\varepsilon_i)^{-1}$, and the residue theorem turns its contour integral into the divided difference in \eqref{eq:def}. Summing over spin and $\mathbf k$ gives the second-order density
\begin{equation}
n^{(2)}(-\mathbf q_3)=\int\!\frac{d^3q_1}{(2\pi)^3}\,\Lambda\,V(\mathbf q_1)V(\mathbf q_2),\qquad \mathbf q_2=-\mathbf q_1-\mathbf q_3 .
\end{equation}
Since $\delta\Omega_0/\delta V(\mathbf r)=n(\mathbf r)$, the cubic term is $\frac13\int Vn^{(2)}d^3r$, which is \eqref{eq:cubic}.

\paragraph{Reduction to an integral over the triangle.}
For smooth $f$ the Hermite--Genocchi formula reads
\begin{equation}
f[\varepsilon_1,\varepsilon_2,\varepsilon_3]=\int dx_1\,dx_2\;f''\Big(\sum_ix_i\varepsilon_i\Big),
\qquad x_i\ge0,\quad\sum_ix_i=1 .
\end{equation}
The point $\mathbf p=\sum_ix_i\mathbf p_i$ covers $\mathcal T$, with $d^2p=2S\,dx_1dx_2$. Because every vertex has $|\mathbf p_i|=R$,
\begin{equation}
\sum_ix_i\varepsilon_i=\tfrac12|\mathbf k+\mathbf p|^2+\tfrac12(R^2-p^2).
\end{equation}
Shift $\mathbf k$ by $-\mathbf p$ and use $f''=\partial^2f/\partial\mu^2$. The sum over spin and $\mathbf k$ then gives $n_0''\big(\mu-\frac12(R^2-p^2)\big)$, where $n_0(\mu)$ is the density of the uniform gas.

Write $y_+^{\nu}$ for $y^\nu$ when $y>0$ and for zero otherwise. At zero temperature $n_0=(2\mu)_+^{3/2}/(3\pi^2)$, so $n_0''=(2\mu)_+^{-1/2}/\pi^2$ and
\begin{equation}
\Lambda=\frac{2R}{\pi^2q_1q_2q_3}\int_{\mathcal T}d^2p\;(D+p^2)_+^{-1/2},\qquad D=k_F^2-R^2 .
\label{eq:area}
\end{equation}
At positive temperature the loop is the thermal average of this expression over $\mu$. The expression is continuous in $\mu$, as \eqref{eq:edge} below shows, and is therefore the zero-temperature limit.

The integrand is non-negative, and positive near the vertices. Moreover $R^2-p^2=x_1x_2q_3^2+x_2x_3q_1^2+x_3x_1q_2^2$ vanishes with the sides, so the integral tends to $S/k_F$. This proves property 1.

\paragraph{Reduction to the sides.}
Join the circumcentre to the vertices. A side opposite the angle $\theta$ has half-length $a=R\sin\theta$ and signed distance $h=R\cos\theta$ from the centre. The region $\mathcal T$ is the sum of the three resulting triangles, each counted with the sign of its $h$. A coordinate $t$ along the side, measured from its midpoint, sweeps the signed polar angle $h\,dt/(h^2+t^2)$. The radial integral of $p\,(D+p^2)_+^{-1/2}$ is elementary, so the integral in \eqref{eq:area} equals $\sum_iJ(\theta_i)$ with
\begin{equation}
J(\theta)=\int_{-a}^{a}\frac{h\,dt}{h^2+t^2}\left(w-D_+^{1/2}\right),\qquad
w=(D+h^2+t^2)_+^{1/2}.
\label{eq:edge}
\end{equation}
Thus $J(\pi-\theta)=-J(\theta)$ and $J(\pi/2)=0$.

\paragraph{The integral along one side.}
Take $h\ne0$ and $a\ne k_F$, and note that $D+h^2=k_F^2-a^2$. Where $w>0$,
\begin{equation}
\frac{w}{h^2+t^2}=\frac1w+\frac{D}{w(h^2+t^2)} .
\label{eq:split}
\end{equation}
The integrand is even in $t$. The positive range with $w>0$ starts at $t=0$ if $a<k_F$ and at $w=0$ if $a>k_F$; it ends at $t=a$, where $w=k_F$. The antiderivative $\ln(t+w)$ of $1/w$ starts at $\frac12\ln|k_F^2-a^2|$ in both cases, so the first term of \eqref{eq:split} contributes $hL(2a)$ to $J$.

In the second term substitute $u=t/w$, for which
\begin{equation}
h^2+Du^2=\frac{(k_F^2-a^2)(h^2+t^2)}{w^2},\qquad
\frac{dt}{w(h^2+t^2)}=\frac{du}{h^2+Du^2}.
\end{equation}
The first relation shows that no pole is crossed. The variable $u$ runs to $a/k_F$, from $0$ if $a<k_F$ and from $+\infty$ if $a>k_F$, a case that requires $D<0$. An antiderivative that vanishes at the starting point is
\begin{equation}
\int\frac{hD\,du}{h^2+Du^2}=\begin{cases}
R\Delta\,\arctan(R\Delta\,u/h), & D>0,\\[4pt]
-\dfrac{R\Delta}{2}\ln\left|\dfrac{h+R\Delta\,u}{h-R\Delta\,u}\right|, & D<0.
\end{cases}
\end{equation}
For $D>0$ the subtracted term in \eqref{eq:edge} contributes $-2R\Delta\arctan(a/h)$. With $\kappa=R\Delta/k_F$ the pieces add to
\begin{equation}
J(\theta)=R\left[\cos\theta\,L(2R\sin\theta)-\Delta\,\varphi(\theta)\right],
\label{eq:J}
\end{equation}
\begin{equation}
\varphi(\theta)=\begin{cases}
2\left[\theta-\arg(\cos\theta+i\kappa\sin\theta)\right], & k_F>R,\\[4pt]
\ln\left|\dfrac{\cos\theta+\kappa\sin\theta}{\cos\theta-\kappa\sin\theta}\right|, & k_F<R.
\end{cases}
\end{equation}
For obtuse $\theta$ both $\theta$ and the argument exceed the corresponding arctangents by $\pi$, which cancels in the difference.

\paragraph{The sum over the sides.}
Put $C=\prod_i\cos\theta_i$ and $P=\prod_i\sin\theta_i$. The imaginary and real parts of $\prod_ie^{i\theta_i}=-1$ fix the coefficients of $v$ and $v^2$ in
\begin{equation}
\prod_i(\cos\theta_i+v\sin\theta_i)=(1+v^2)(1+C+vP)-1 .
\end{equation}
Choose $v=i\kappa$ for $k_F>R$ and $v=\pm\kappa$ for $k_F<R$; in each case $1+v^2=R^2/k_F^2$. With the triangle identity $1+C=\frac12\sum_i\sin^2\theta_i$ and $\sin\theta_i=q_i/(2R)$, the product becomes $-B+(v/\kappa)\Delta Q$.

For $k_F<R$ the ratio of the two products gives $\sum_i\varphi(\theta_i)=\Phi$ directly. For $k_F>R$ the sum of the three arguments is continuous in $\kappa$ and equals $\pi$ at $\kappa=1$. The product has a positive imaginary part for $0<\kappa<1$, so that sum stays between $0$ and $\pi$ and equals $\pi-\arg(B+i\Delta Q)$. Using $\sum_i\theta_i=\pi$ again gives $\sum_i\varphi(\theta_i)=\Phi$. This proves \eqref{eq:main} and \eqref{eq:Phi}.

\paragraph{Singularities.}
Near $q=2k_F$ with $\theta\ne\pi/2$ one has $R>k_F$ and
\begin{equation}
\cos^2\theta-\kappa^2\sin^2\theta=1-\frac{q^2}{4k_F^2},\qquad
\cos^2\theta-\Delta^2=\frac{4k_F^2-q^2}{4R^2}.
\end{equation}
By the first relation, the coefficient of $\ln|2k_F-q|$ in \eqref{eq:J} is $-R(\cos\theta-\Delta\,\mathrm{sgn}\cos\theta)$. By the second, it vanishes linearly at $q=2k_F$, which proves property 2.

At $R=k_F$ one has $B=-C$, positive for an obtuse triangle and negative for an acute one. Put $\sigma=D/R^2$. For $B\ne0$ the function $2\sqrt\sigma\arctan(\sqrt\sigma\,Q/B)$, with the principal arctangent, is analytic near $\sigma=0$ and equals $\Delta\Phi$ for $\sigma<0$. For $\sigma>0$ it equals $\Delta\Phi$ if $B>0$ and $\Delta\Phi-2\pi\Delta$ if $B<0$. Inserting this in \eqref{eq:main} proves property 3.

\subsection*{Illustration: the $Z^3$ screening correction for a proton}

Place a point charge $Z$, with $V_{\rm ext}=-Z/r$, in jellium of density $n_0=3/(4\pi r_s^3)$. In the Hartree approximation the grand potential is the stationary value of
\begin{equation}
\Omega[V]=\Omega_0[V]-n_0\int V\,d^3r-\frac1{8\pi}\int|\nabla(V-V_{\rm ext})|^2\,d^3r ,
\end{equation}
whose stationarity condition is Poisson's equation. The model assumes for the quadratic part of $\Omega_0$ its long-wavelength form $-(\lambda^2/8\pi)\int V^2d^3r$, with $\lambda^2=4\pi n_0'=4k_F/\pi$, and keeps the full loop in the cubic part. The stationary point of the quadratic terms, and their value there, are
\begin{equation}
V(q)=-\frac{4\pi Z}{q^2+\lambda^2},\qquad \Omega^{(2)}=-\frac{Z^2\lambda}{2}.
\end{equation}
By stationarity the $Z^2$ correction to $V$ drops out of $\Omega$ at order $Z^3$. Hence $\Omega^{(3)}$ is \eqref{eq:cubic} evaluated with this $V$.

Integration over orientations replaces $d^3q_1d^3q_2$ by $8\pi^2q_1q_2q_3\,dq_1dq_2dq_3$, and $dq_1dq_2dq_3=8R^2P\,dR\,d\theta_1d\theta_2$. The three terms $J(\theta_i)$ contribute equally. Put $g(\theta)=\sin\theta\,V(2R\sin\theta)$. The integrand $J(\theta_1)g(\theta_1)g(\theta_2)g(\theta_1+\theta_2)$ is unchanged under $\theta_{1,2}\to\pi-\theta_{1,2}$, so the domain $\theta_1+\theta_2<\pi$ gives half the integral over the square:
\begin{equation}
\Omega^{(3)}=\frac1{\pi^6}\int_0^\infty\! R^3dR\int_0^\pi\! J\,g\,K\,d\theta,\qquad
K(\theta)=\int_0^\pi g(\theta')g(\theta+\theta')\,d\theta' .
\label{eq:ang}
\end{equation}
With $\lambda=2R\sinh\eta$, geometric series, orthogonality and partial fractions give in turn
\begin{align}
g&=-\frac{2\pi Z}{R^2\cosh\eta}\sum_{j=1,3,\dots}e^{-j\eta}\sin j\theta,\\
K&=\frac{2\pi^3Z^2\tanh\eta\,\cos\theta}{R^4(\sin^2\theta+\sinh^22\eta)},\\
gK&=-\frac{4\pi^4Z^3}{R^6\cosh\eta\,\sinh3\eta}\sum_{m\ge1}\left(e^{-2m\eta}-e^{-4m\eta}\right)\sin2m\theta .
\end{align}
Differentiating \eqref{eq:J} gives $J'=2k_F-2D_+^{1/2}-R\sin\theta\,L$. Let $z=(k_F-\sqrt D)/R$, with either root for $D<0$, so that $|z|\le1$ and $z+1/z=2k_F/R$. Factorising $1\pm2z\sin\theta+z^2$ and expanding the logarithms gives
\begin{equation}
L(2R\sin\theta)=4\,\mathrm{Re}\sum_{j=1,3,\dots}(-1)^{(j-1)/2}\,\frac{z^j}{j}\sin j\theta .
\end{equation}
The constant term of $J'$ cancels, and integration from $J(0)=0$ yields
\begin{equation}
J=\sum_{m\ge1}J_m\sin2m\theta,\qquad
J_m=\frac{(-1)^{m+1}R}{m}\,\mathrm{Re}\left[\frac{z^{2m+1}}{2m+1}+\frac{z^{2m-1}}{2m-1}\right].
\end{equation}
The series of the logarithm and the arctangent, on their principal branches, sum $G(\eta)=R^{-1}\sum_mJ_me^{-2m\eta}$ to
\begin{equation}
G(\eta)=\mathrm{Re}\left[(z-z^{-1})\ln\left(1+z^2e^{-2\eta}\right)+4\cosh\eta\,\arctan\left(ze^{-\eta}\right)-2z\right].
\end{equation}
By orthogonality \eqref{eq:ang} becomes a single integral, in which $z$ and $\eta$ depend on $R$:
\begin{equation}
\Omega^{(3)}=-\frac{2Z^3}{\pi}\int_0^\infty\frac{G(\eta)-G(2\eta)}{R^2\cosh\eta\,\sinh3\eta}\,dR .
\label{eq:final}
\end{equation}

At $r_s=2$, $k_F=(9\pi/4)^{1/3}/r_s=0.960$ and $\lambda=1.11$ in inverse bohr. For a proton, $Z=1$, the model gives $\Omega^{(2)}=-15.0$ eV, and quadrature of \eqref{eq:final} gives
\begin{equation}
\Omega^{(3)}=-0.0551\ \text{hartree}=-1.50\ \text{eV}.
\end{equation}
The correction is negative, as $\Lambda>0$ and $V(q)<0$ require, and amounts to 10\,\% of the $Z^2$ term. Triangles with $R>k_F$, which lie on the logarithmic branch of \eqref{eq:Phi}, supply 78\,\% of it.